# Dissociation enthalpy of a precursor dimer from two degrees of dissociation: test program

```python
# Result under test: for D = 2 M (ideal gases, equal total pressure P),
#   K = 4 a^2 P/(1-a^2),  dH = R ln(K2/K1)/(1/T1-1/T2), near 72 kJ/mol
# for a = 0.05 at 373 K and a = 0.50 at 473 K.
# a: fraction of original dimers dissociated; K: equilibrium constant;
# dH: dissociation enthalpy per mole of dimer; R: gas constant.
# Energies are in J/mol inside the program, pressures in bar.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

R = const.R
TORR = const.torr / const.bar
EV = const.e * const.N_A          # J/mol in one eV per particle
T1, T2 = 373.0, 473.0
a1, a2 = 0.05, 0.50
P = 200.0 * TORR                  # chosen source pressure
P_reactor = 1.0 * TORR            # chosen reactor pressure


def equilibrium_constant(a, pressure):
    return 4 * a**2 * pressure / (1 - a**2)


def fraction(K, pressure):
    return np.sqrt(K / (K + 4 * pressure))


def two_point(a_cold, a_hot, t_cold=T1, t_hot=T2):
    ratio = equilibrium_constant(a_hot, 1) / equilibrium_constant(a_cold, 1)
    return R * np.log(ratio) / (1 / t_cold - 1 / t_hot)


def gibbs_fraction(lnK, pressure):
    """Minimize G/RT of the ideal mixture; dG0/RT = -lnK at 1 bar."""
    def g(a):
        total = 1 + a
        dimer = (1 - a) * np.log((1 - a) / total * pressure)
        monomer = 2 * a * np.log(2 * a / total * pressure)
        return dimer + monomer - a * lnK
    res = minimize_scalar(g, bounds=(1e-9, 1 - 1e-9), method="bounded",
                          options={"xatol": 1e-11, "maxiter": 1000})
    return res.x


inv = 1 / T1 - 1 / T2
K1, K2 = equilibrium_constant(a1, P), equilibrium_constant(a2, P)
dH = two_point(a1, a2)
dS = R * np.log(K1) + dH / T1


def lnK_linear(T, enthalpy=dH, lnK_cold=np.log(K1)):
    return lnK_cold + enthalpy / R * (1 / T1 - 1 / T)


# Gibbs minimization must return the data and the low-pressure forecast.
assert abs(gibbs_fraction(lnK_linear(T1), P) - a1) < 1e-6
assert abs(gibbs_fraction(lnK_linear(T2), P) - a2) < 1e-6
reactor = []
for T in (T1, T2):
    predicted = fraction(np.exp(lnK_linear(T)), P_reactor)
    assert abs(gibbs_fraction(lnK_linear(T), P_reactor) - predicted) < 1e-6
    reactor.append(predicted)
assert abs(dH / 1000 - 72) < 1

# Temperature to which the two-point enthalpy belongs.
T_star = np.log(T2 / T1) / inv
slope = -2 * R
integral = quad(lambda T: (dH + slope * (T - T_star)) / (R * T**2),
                T1, T2, epsabs=1e-12)[0]
assert abs(integral - np.log(K2 / K1)) < 1e-9

# Reading A: the percentages are monomer mole fractions.
x_ratio = (a2**2 / (1 - a2)) / (a1**2 / (1 - a1))
dH_mole = R * np.log(x_ratio) / inv
lnK_x = np.log(a1**2 / (1 - a1) * P)
a_x = gibbs_fraction(lnK_linear(T2, dH_mole, lnK_x), P)
assert abs(2 * a_x / (1 + a_x) - a2) < 1e-6

# Reading B: equal volume instead of equal pressure.
dU_volume = R * np.log(x_ratio) / inv
dH_volume = dU_volume + R * T_star


def volume_mismatch(a):
    pressure = P * T2 / T1 * (1 + a) / (1 + a1)
    return gibbs_fraction(lnK_linear(T2, dH_volume), pressure) - a


assert abs(brentq(volume_mismatch, 0.01, 0.99) - a2) < 1e-6

# Mistaken one-to-one reaction constant a/(1-a).
dH_wrong = R * np.log((a2 / (1 - a2)) / (a1 / (1 - a1))) / inv
assert abs(dH_wrong - dH) > 10000


# Model: six dimer vibrations become translations and rotations;
# all other modes keep their frequencies.
def theta(wavenumber):
    return const.h * const.c * 100 * wavenumber / const.k


def mode_energy(wavenumber, T):
    th = theta(wavenumber)
    return R * th / 2 / np.tanh(th / (2 * T))


def well_depth(wavenumber):
    return dH - 4 * R * T_star + 6 * mode_energy(wavenumber, T_star)


w_mid = 300.0
De = well_depth(w_mid)


def model_enthalpy(T):
    return De + 4 * R * T - 6 * mode_energy(w_mid, T)


def model_lnK_shape(T):
    # translation at fixed pressure: T^(5/2); nonlinear rotation: T^(3/2)
    gas = 2 * (2.5 + 1.5) * np.log(T) - (2.5 + 1.5) * np.log(T)
    vib = 6 * np.log(2 * np.sinh(theta(w_mid) / (2 * T)))
    return gas + vib - De / (R * T)


for T in (298.15, T1, T2):
    step = 0.05
    deriv = (model_lnK_shape(T + step) - model_lnK_shape(T - step)) / (2 * step)
    assert abs(R * T**2 * deriv - model_enthalpy(T)) < 1.0
lnK2_model = np.log(K1) + model_lnK_shape(T2) - model_lnK_shape(T1)
a2_model = gibbs_fraction(lnK2_model, P)
assert abs(a2_model - a2) < 1e-3
H298 = model_enthalpy(298.15)
dCp = (model_enthalpy(T_star + 0.1) - model_enthalpy(T_star - 0.1)) / 0.2

# Sizes of errors and neglected effects.
B_virial = -2000e-6               # rough assumed value, m3/mol
virial_lnK = abs(B_virial) * P * const.bar / (R * T1)
virial_H = R * virial_lnK / inv
prefactor = 1e13                  # assumed, 1/s; true value may be thousands of times larger
life = [np.exp((dH - R * T_star) / (R * T)) / prefactor for T in (300.0, T1)]


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Cold temperature T1", T1, "K", 0)
show("Hot temperature T2", T2, "K", 0)
show("Dissociated fraction at T1", a1, "")
show("Dissociated fraction at T2", a2, "")
show("Source pressure", P / TORR, "Torr", 0)
show("K/P at T1", K1 / P, "", 6)
show("K/P at T2", K2 / P, "", 6)
show("K at T1", K1 / TORR, "Torr", 3)
show("K at T2", K2 / TORR, "Torr", 2)
show("Ratio K2/K1", K2 / K1, "", 2)
show("ln(K2/K1)", np.log(K2 / K1), "", 4)
show("1/T1 - 1/T2", inv * 1e4, "1e-4 per K", 4)
show("Gas constant R", R, "J/(mol K)", 4)
show("Dissociation enthalpy", dH / 1000, "kJ/mol")
show("Dissociation enthalpy", dH / EV, "eV per dimer", 3)
show("Entropy change at 1 bar", dS, "J/(mol K)", 1)
show("Temperature T* of this enthalpy", T_star, "K", 1)
show("Reactor pressure", P_reactor / TORR, "Torr", 0)
show("Fraction at T1, reactor pressure", reactor[0], "", 3)
show("Fraction at T2, reactor pressure", reactor[1], "", 4)
show("Enthalpy if data are mole fractions", dH_mole / 1000, "kJ/mol")
show("Energy dU if volume is equal", dU_volume / 1000, "kJ/mol")
show("Enthalpy if volume is equal", dH_volume / 1000, "kJ/mol")
show("Wrong one-to-one result", dH_wrong / 1000, "kJ/mol")
for w in (100.0, w_mid, 500.0):
    show(f"Well depth, six modes at {w:.0f} cm^-1",
         well_depth(w) / 1000, "kJ/mol")
show("Well depth, 300 cm^-1 modes", De / EV, "eV per dimer", 3)
show("Model heat capacity change at T*", dCp, "J/(mol K)", 1)
show("Model enthalpy at 298.15 K", H298 / 1000, "kJ/mol")
show("Model fraction at T2 (anchored at T1)", a2_model, "", 5)
show("Enthalpy if cold fraction is 0.04", two_point(0.04, a2) / 1000, "kJ/mol")
show("Enthalpy if cold fraction is 0.06", two_point(0.06, a2) / 1000, "kJ/mol")
show("Enthalpy if hot fraction is 0.49", two_point(a1, 0.49) / 1000, "kJ/mol")
show("Enthalpy if hot fraction is 0.51", two_point(a1, 0.51) / 1000, "kJ/mol")
show("Enthalpy if T1 is 374 K", two_point(a1, a2, 374.0) / 1000, "kJ/mol")
show("Assumed second virial coefficient", B_virial * 1e6, "cm3/mol", 0)
show("Virial term |B|P/(R T1)", virial_lnK, "", 4)
show("Virial enthalpy shift, fraction measured directly", virial_H / 1000, "kJ/mol")
show("Assumed prefactor", prefactor / 1e13, "1e13 per s", 0)
show("Assumed barrier dH - R T*", (dH - R * T_star) / 1000, "kJ/mol")
show("Dissociation time at 300 K for assumed prefactor", life[0] * 1000, "ms", 0)
show("Dissociation time at T1 for assumed prefactor", life[1] * 1000, "ms", 2)
print("tests ok")
```

Output:

```
Cold temperature T1: 373 K
Hot temperature T2: 473 K
Dissociated fraction at T1: 0.05
Dissociated fraction at T2: 0.50
Source pressure: 200 Torr
K/P at T1: 0.010025
K/P at T2: 1.333333
K at T1: 2.005 Torr
K at T2: 266.67 Torr
Ratio K2/K1: 133.00
ln(K2/K1): 4.8903
1/T1 - 1/T2: 5.6680 1e-4 per K
Gas constant R: 8.3145 J/(mol K)
Dissociation enthalpy: 71.74 kJ/mol
Dissociation enthalpy: 0.744 eV per dimer
Entropy change at 1 bar: 143.1 J/(mol K)
Temperature T* of this enthalpy: 419.0 K
Reactor pressure: 1 Torr
Fraction at T1, reactor pressure: 0.578
Fraction at T2, reactor pressure: 0.9926
Enthalpy if data are mole fractions: 76.97 kJ/mol
Energy dU if volume is equal: 76.97 kJ/mol
Enthalpy if volume is equal: 80.45 kJ/mol
Wrong one-to-one result: 43.19 kJ/mol
Well depth, six modes at 100 cm^-1: 78.91 kJ/mol
Well depth, six modes at 300 cm^-1: 80.52 kJ/mol
Well depth, six modes at 500 cm^-1: 83.60 kJ/mol
Well depth, 300 cm^-1 modes: 0.835 eV per dimer
Model heat capacity change at T*: -12.4 J/(mol K)
Model enthalpy at 298.15 K: 73.05 kJ/mol
Model fraction at T2 (anchored at T1): 0.49990
Enthalpy if cold fraction is 0.04: 78.30 kJ/mol
Enthalpy if cold fraction is 0.06: 66.37 kJ/mol
Enthalpy if hot fraction is 0.49: 70.95 kJ/mol
Enthalpy if hot fraction is 0.51: 72.52 kJ/mol
Enthalpy if T1 is 374 K: 72.66 kJ/mol
Assumed second virial coefficient: -2000 cm3/mol
Virial term |B|P/(R T1): 0.0172
Virial enthalpy shift, fraction measured directly: 0.25 kJ/mol
Assumed prefactor: 1 1e13 per s
Assumed barrier dH - R T*: 68.25 kJ/mol
Dissociation time at 300 K for assumed prefactor: 77 ms
Dissociation time at T1 for assumed prefactor: 0.36 ms
tests ok
```
